## Worst-case error of a truncated coherent-kernel sum

### Statement and conventions

A mask with a periodic cell has the complex transmission $t(\mathbf x)$. Lengths are measured at wafer scale, with the magnification and inversion of the projection lens removed. Angle brackets denote the average over one cell, and
$$
Q=\langle |t|^2\rangle
$$
is assumed finite. The diffraction orders have spatial frequencies $\mathbf g_m$, which are the reciprocal-lattice vectors of the cell in cycles per length. Their amplitudes are
$$
t_m=\langle t(\mathbf x)\,e^{-2\pi i\,\mathbf g_m\cdot\mathbf x}\rangle .
$$

The source consists of $S$ mutually incoherent points with weights $w_s\ge 0$ and $\sum_s w_s=1$. Pupil coordinates are frequencies divided by $\mathrm{NA}/\lambda$, where $\lambda$ is the vacuum wavelength, so the pupil is the unit disc. Source point $s$ sits at $\boldsymbol\sigma_s$ inside this disc. The pupil function $P$ is zero outside the disc and may carry an aberration phase inside it. With $|P|=1$ inside the disc, an open mask $t=1$ gives unit intensity.

Imaging is scalar, and the same $t$ applies to every source point. Define the matrix
$$
A_{sm}=\sqrt{w_s}\;P\!\left(\boldsymbol\sigma_s+\frac{\lambda}{\mathrm{NA}}\,\mathbf g_m\right).
$$
An order that passes the pupil for some source point satisfies $|\mathbf g_m|\lambda/\mathrm{NA}\le 2$, so finitely many orders contribute. Let $N$ be the number of orders retained, including all that contribute. Then $A$ is an $S\times N$ matrix.

For an image point $\mathbf x$, collect the order amplitudes and their phases in the vector
$$
v_m(\mathbf x)=t_m\,e^{2\pi i\,\mathbf g_m\cdot\mathbf x}.
$$
The weighted field from source point $s$ is $F_s=\sum_m A_{sm}v_m$. Adding the intensities of the source points gives
$$
I(\mathbf x)=\sum_s|F_s|^2=v^\dagger T v,\qquad T=A^\dagger A .
$$
The $N\times N$ matrix $T$ is the transmission cross-coefficient matrix. Let $\varphi_k$ be its orthonormal eigenvectors, with eigenvalues $L_1\ge L_2\ge\dots\ge L_N$. The coherent-kernel sum with $K<N$ terms is
$$
I_K(\mathbf x)=\sum_{k=1}^{K}L_k\,|\varphi_k^\dagger v(\mathbf x)|^2 .
$$

The result is that, at every image point,
$$
\boxed{\;0\le I(\mathbf x)-I_K(\mathbf x)\le L_{K+1}\,\langle|t|^2\rangle\;}
$$

Write $\varepsilon_K(\mathbf x)=I(\mathbf x)-I_K(\mathbf x)$ for the error.

### First derivation: spectral expansion over diffraction orders

**Step 1: the error is a sum of non-negative terms.** The matrix $T$ is Hermitian, and $z^\dagger Tz=\|Az\|^2\ge 0$ for every vector $z$. Its eigenvalues are therefore real and non-negative. By the spectral theorem,
$$
T=\sum_{k=1}^{N}L_k\,\varphi_k\varphi_k^\dagger,
\qquad
I(\mathbf x)=\sum_{k=1}^{N}L_k\,|\varphi_k^\dagger v(\mathbf x)|^2 .
$$
Subtracting the first $K$ terms leaves
$$
\varepsilon_K(\mathbf x)=\sum_{k=K+1}^{N}L_k\,|\varphi_k^\dagger v(\mathbf x)|^2\ge 0 .
$$
The truncated sum thus never exceeds the full intensity.

**Step 2: replace the discarded eigenvalues by the largest of them.** Each eigenvalue in the remainder is at most $L_{K+1}$, so
$$
\varepsilon_K(\mathbf x)\le L_{K+1}\sum_{k=K+1}^{N}|\varphi_k^\dagger v(\mathbf x)|^2 .
$$
Adding the terms with $k\le K$ to the sum on the right cannot decrease it. The eigenvectors form an orthonormal basis, so the completed sum is the squared norm of $v$:
$$
\varepsilon_K(\mathbf x)\le L_{K+1}\,v^\dagger v .
$$

**Step 3: remove the dependence on position.** The image position enters $v_m$ through a factor of modulus one. Hence
$$
v^\dagger v=\sum_m|t_m|^2
$$
at every $\mathbf x$, where the sum runs over the $N$ retained orders.

**Step 4: relate the order powers to the mask.** Let $t_N(\mathbf x)=\sum_m t_m e^{2\pi i\mathbf g_m\cdot\mathbf x}$ be the part of the transmission carried by the retained orders. Orthogonality of the exponentials over the cell gives $\langle t_N^*t\rangle=\langle|t_N|^2\rangle=\sum_m|t_m|^2$. Therefore
$$
0\le\langle|t-t_N|^2\rangle=\langle|t|^2\rangle-\sum_m|t_m|^2 .
$$
This is Bessel's inequality, and it turns the bound of Step 2 into
$$
\varepsilon_K(\mathbf x)\le L_{K+1}\langle|t|^2\rangle .
$$
The first derivation is complete.

### Second derivation: source-point fields and the Cauchy–Schwarz inequality

This route works with the $S$ fields at one image point and with the mask in real space. It uses neither the expansion of the error over discarded mask kernels nor Bessel's inequality.

**Step 1: fields as cell averages.** Give each source point the periodic amplitude response
$$
h_s(\mathbf y)=\sum_m A_{sm}\,e^{2\pi i\,\mathbf g_m\cdot\mathbf y}.
$$
Inserting the definition of $t_m$ into $F_s=\sum_mA_{sm}v_m$ gives
$$
F_s(\mathbf x)=\langle h_s(\mathbf x-\mathbf x')\,t(\mathbf x')\rangle_{\mathbf x'} .
$$
The overlaps of these responses form the $S\times S$ Gram matrix
$$
G_{ss'}=\langle h_s h_{s'}^*\rangle=\sum_m A_{sm}A_{s'm}^*,
\qquad G=AA^\dagger .
$$

**Step 2: express the truncation on the source side.** Let $r$ be the number of positive eigenvalues of $T$. For $k\le r$ define
$$
u_k=\frac{A\varphi_k}{\sqrt{L_k}} .
$$
These vectors are orthonormal, because $u_j^\dagger u_k=\varphi_j^\dagger T\varphi_k/\sqrt{L_jL_k}=\delta_{jk}$. They are eigenvectors of $G$ with the same eigenvalues:
$$
Gu_k=\frac{A\,(A^\dagger A)\,\varphi_k}{\sqrt{L_k}}=L_ku_k .
$$
For $k>r$ the relation $\|A\varphi_k\|^2=L_k=0$ gives $A\varphi_k=0$. The vectors $u_1,\dots,u_r$ therefore span the range of $A$, which contains $F=Av$. Moreover,
$$
u_k^\dagger F=\frac{\varphi_k^\dagger A^\dagger A v}{\sqrt{L_k}}=\sqrt{L_k}\,\varphi_k^\dagger v .
$$
Keeping $K$ kernels thus means keeping the components of $F$ along $u_1,\dots,u_K$. If $K\ge r$, nothing is discarded from $F$, the error is zero, and the stated bound holds. Take $K<r$ from here on.

**Step 3: write the error as one inner product.** The discarded part of the field vector is
$$
\rho=\sum_{k=K+1}^{r}u_k\,(u_k^\dagger F).
$$
The kept part $F-\rho$ is orthogonal to $\rho$. By Pythagoras, $I=I_K+\|\rho\|^2$, so
$$
\varepsilon_K=\|\rho\|^2=\rho^\dagger F\ge 0 .
$$
Fix the image point $\mathbf x$, and with it the numbers $\rho_s$. Define the combined response $b(\mathbf y)=\sum_s\rho_s^*h_s(\mathbf y)$. Step 1 then gives
$$
\varepsilon_K=\langle b(\mathbf x-\mathbf x')\,t(\mathbf x')\rangle_{\mathbf x'} .
$$

**Step 4: separate the optics from the mask.** The Cauchy–Schwarz inequality on the cell reads
$$
\varepsilon_K^2\le\langle|b|^2\rangle\,\langle|t|^2\rangle .
$$
The shift by $\mathbf x$ has dropped out of the first factor because $b$ is periodic. That factor is a quadratic form in the Gram matrix:
$$
\langle|b|^2\rangle=\sum_{s,s'}\rho_s^*\,\langle h_sh_{s'}^*\rangle\,\rho_{s'}=\rho^\dagger G\rho .
$$

**Step 5: close the inequality on itself.** The vector $\rho$ lies in the span of $u_{K+1},\dots,u_r$. On this subspace the largest eigenvalue of $G$ is $L_{K+1}$, so
$$
\rho^\dagger G\rho\le L_{K+1}\|\rho\|^2=L_{K+1}\,\varepsilon_K .
$$
Combining this with Step 4 yields
$$
\varepsilon_K^2\le L_{K+1}\,\varepsilon_K\,\langle|t|^2\rangle .
$$
If $\varepsilon_K=0$, the result holds. If $\varepsilon_K>0$, division by $\varepsilon_K$ gives
$$
\varepsilon_K(\mathbf x)\le L_{K+1}\langle|t|^2\rangle .
$$
The second derivation is complete.

### The bound is attained

Choose an image point $\mathbf x_0$ and the complex transmission
$$
t(\mathbf x)=c\sum_m(\varphi_{K+1})_m\,e^{2\pi i\,\mathbf g_m\cdot(\mathbf x-\mathbf x_0)} .
$$
At $\mathbf x_0$ this gives $v=c\,\varphi_{K+1}$. The first $K$ kernels contribute nothing there, and the full intensity is $|c|^2L_{K+1}$. Since $\varphi_{K+1}$ has unit norm, $\langle|t|^2\rangle=|c|^2$. The error therefore equals $L_{K+1}\langle|t|^2\rangle$.

The sum defining $t$ is finite and hence bounded, so a nonzero $c$ can be chosen that makes $|t|\le 1$ throughout the cell. The factor $L_{K+1}$ consequently cannot be lowered in a bound meant to cover all complex transmissions with $|t|\le1$.

### Worked example: annular source and a one-micrometre cell

Take an ArF immersion exposure with $\lambda=$ 193 nm and $\mathrm{NA}=$ 1.35. The mask varies along $x$ alone, with period $p=$ 1000 nm. Each cell holds one clear slit of width $a=$ 120 nm, centred at $x=0$, in an opaque surround. The pupil is free of aberrations, so $P=1$ inside the unit disc.

Successive orders are separated in the pupil by
$$
q=\frac{\lambda}{p\,\mathrm{NA}},
$$
which equals 0.143. The annulus extends from $\sigma_{\rm in}=$ 0.7 to $\sigma_{\rm out}=$ 0.9. An order can pass for some source point if $|m|q\le1+\sigma_{\rm out}$. The orders $|m|\le$ 13 therefore suffice, and $N=$ 27.

The annulus is represented by a model source with an assumed sampling of 3 rings and 16 angles per ring. The rings stand for equal areas. With $n_r$ rings and $n_a$ angles, the source coordinates are
$$
\sigma_j^2=\sigma_{\rm in}^2+\frac{j+\tfrac12}{n_r}\left(\sigma_{\rm out}^2-\sigma_{\rm in}^2\right),
\qquad
\theta_l=\frac{\pi(l+\tfrac12)}{n_a},
$$
with $j=0,\dots,n_r-1$ and $l=0,\dots,n_a-1$. The angles cover the upper half of the annulus. A point and its mirror image under $\sigma_y\to-\sigma_y$ pass the same orders, because the mask frequencies lie along $x$. The upper half with its weights doubled thus gives the same $T$ as the mirror-symmetric sampling of the whole annulus. All $S=$ 48 points have weight $1/S$.

The slit has the amplitudes
$$
t_0=\frac ap,\qquad t_m=\frac{\sin(\pi m a/p)}{\pi m}\quad(m\ne0),
$$
and $Q=a/p=$ 0.120. The full model intensity is 0.608 at the slit centre and 0.0470 at $x=$ 100 nm.

Diagonalising $T$ gives the following first discarded eigenvalues, bounds and errors. All intensities are relative to the open mask.

| $K$ | $L_{K+1}$ | bound $L_{K+1}Q$ | $\varepsilon_K$ at $x=0$ | $\varepsilon_K$ at $x=$ 100 nm |
|---|---|---|---|---|
| 2 | 0.587 | 0.0705 | 0.0125 | 0.00652 |
| 4 | 0.123 | 0.0147 | 2.33 × 10⁻⁴ | 0.00319 |
| 6 | 0.0647 | 0.00776 | 8.52 × 10⁻⁵ | 0.00301 |
| 8 | 0.0495 | 0.00594 | 8.35 × 10⁻⁵ | 0.00212 |

Every error in the table is positive and lies below the bound in its row. These values belong to the sampled source model.

The eigenvalues depend on the source, pupil and cell but not on the slit. A different pattern in the same cell changes the bound through $Q$ alone. For any pattern with $|t|\le1$ one has $Q\le1$, so $L_{K+1}$ itself is a bound for the whole set of such patterns.

### Use in a correction loop

Let $B=L_{K+1}Q$. To guarantee an intensity error no greater than a tolerance $\delta$, it is sufficient to choose $K$ such that
$$
L_{K+1}\le\frac{\delta}{Q}.
$$

The definite sign of the error gives a second consequence. Since $I_K\le I\le I_K+B$, the shifted estimate $I_K+B/2$ satisfies
$$
\left|I-\left(I_K+\frac B2\right)\right|\le\frac B2 .
$$
The guaranteed absolute error is halved without another kernel.

For a constant-threshold resist model with threshold $\tau$, a point with $I_K>\tau$ also has $I>\tau$. A point with $I_K<\tau-B$ has $I<\tau$. The truncated image leaves the classification open only where
$$
\tau-B\le I_K\le\tau .
$$
A contour of the full image at level $\tau$ lies within this set.

### What each route assumes

Both routes assume a periodic cell, scalar imaging, a transmission that is the same for all source points, and finite $\langle|t|^2\rangle$. Both order the eigenvalues from largest to smallest and use orthonormal eigenvectors. If $L_K=L_{K+1}$, the kept kernels are not unique, but each orthonormal choice obeys the bound.

**The first route** needs a finite Hermitian matrix $T$ with no negative eigenvalue. It does not need the individual source-point fields once $T$ is known. A continuous source with non-negative weight density is covered as well, since $z^\dagger Tz$ is then an integral of non-negative intensities. The mask enters through its Fourier amplitudes and Bessel's inequality.

**The second route**, as written, needs a finite set of source points with non-negative weights and the factorisation $T=A^\dagger A$. It uses the eigenvectors of $T$ to identify which field components the kernel sum keeps. The bound then follows from the Gram matrix of the source responses and the Cauchy–Schwarz inequality over the cell, with the mask left in real space.